# Anti-Bragg X-ray decay during growth without interlayer transport

A crystal surface in a growth reactor can be watched with X-rays while atoms arrive. The detector is set to the specular beam, at an angle where waves from neighbouring atomic layers are out of step by half a wavelength. If each layer fills before the next begins, the signal falls and recovers once per layer, and the grower counts layers by counting maxima. At low temperature an atom that lands on top of an island may be unable to come down. Layers then pile up on unfinished layers, and the question is what the detector records: weak oscillations, or none at all.

Take a flat surface without steps at the start. Let $h$ be the local height in layers above this surface, and let $p_n$ be the fraction of the area on which $h=n$. The dose $\Theta$ is the number of incorporated atoms per surface site, in monolayers (ML). Atoms arrive uniformly at random, and an atom that lands on level $n$ becomes part of layer $n+1$. Desorption, vacancies, overhangs and movement between levels are excluded.

On a surface of $N$ sites one atom raises the dose by $1/N$. With probability $p_n$ it lands on level $n$ and turns one site of height $n$ into a site of height $n+1$, so that $p_n$ falls by $1/N$. With probability $p_{n-1}$ it lands one level lower and raises $p_n$ by $1/N$. The mean change of $p_n$ is therefore $(p_{n-1}-p_n)/N$. Dividing by the dose step and letting $N$ become large gives

$$\frac{dp_n}{d\Theta}=p_{n-1}-p_n,\qquad p_{-1}=0,\qquad p_n(0)=\delta_{n0}.$$

This balance does not ask which site of level $n$ receives the atom. The atom may diffuse over its own level and attach to an island edge there, and the mean exposed areas stay the same. Such diffusion does change the lateral arrangement, because it gathers atoms into islands. The condition that matters is thus the absence of transport between levels, not the absence of all motion.

To solve the whole chain of equations at once, define $G(z,\Theta)=\sum_{n\ge0}p_nz^n$. Multiply the balance by $z^n$ and sum. The gain term is $\sum_n p_{n-1}z^n=zG$, the loss term is $-G$, and hence

$$\frac{\partial G}{\partial\Theta}=(z-1)G,\qquad G(z,0)=1,\qquad G(z,\Theta)=e^{\Theta(z-1)}.$$

Expanding $e^{-\Theta}e^{\Theta z}$ in powers of $z$ and reading off the coefficient of $z^n$ gives the Poisson distribution

$$p_n=e^{-\Theta}\frac{\Theta^n}{n!}.$$

Its mean is $\partial G/\partial z|_{z=1}=\Theta$, as conservation of atoms requires. The second derivative at $z=1$ is $\langle h(h-1)\rangle=\Theta^2$, so the variance is $\Theta^2+\Theta-\Theta^2=\Theta$. With layer spacing $d$, the rms roughness is $d\sqrt\Theta$.

Now for the scattering. In the kinematic approximation each layer scatters the incident wave once, and the amplitudes add. The momentum transfer $Q$ of the specular beam is normal to the surface, so lateral positions do not enter the phase, and neighbouring layers differ in phase by $\varphi=Qd$. Let film and substrate consist of the same layers with the same spacing. A column of height $h$ then contains all layers $j\le h$, where $j\le0$ is the substrate. With $m=h-j$ its amplitude, in units of one layer's amplitude, is

$$F(h)=\sum_{j=-\infty}^{h}e^{i\varphi j}
=e^{i\varphi h}\sum_{m=0}^{\infty}e^{-i\varphi m}
=\frac{e^{i\varphi h}}{1-e^{-i\varphi}}.$$

A weak absorption makes the sum converge and is then taken to zero, which is permissible away from Bragg peaks, where $\varphi$ is not a multiple of $2\pi$. The denominator is the same for every column and cancels when the amplitude is divided by its value before growth. For a large coherent area the relative specular amplitude is the average

$$A=\langle e^{i\varphi h}\rangle=\sum_np_ne^{i\varphi n}=G(e^{i\varphi},\Theta)=\exp[\Theta(e^{i\varphi}-1)].$$

The real part of the exponent is $-\Theta(1-\cos\varphi)$; the imaginary part affects only the phase of $A$. The relative intensity is

$$I=|A|^2=\exp[-2\Theta(1-\cos\varphi)].$$

At the anti-Bragg condition $\varphi=\pi$, so $\cos\varphi=-1$ and

$$A=e^{-2\Theta},\qquad I=e^{-4\Theta}.$$

One factor of two in the exponent arises because an added layer changes a column's sign from $+1$ to $-1$ or back, a change of magnitude two. The other comes from squaring the amplitude. Since $A$ stays positive and falls steadily, there is no oscillation, not even a weak one.

Perfect layer-by-layer growth shows the contrast. If $k$ layers are complete and a fraction $f$ of the next is filled, then $p_k=1-f$ and $p_{k+1}=f$, so

$$A=(-1)^k[(1-f)-f]=(-1)^k(1-2f),\qquad I=(1-2f)^2.$$

This vanishes at half filling and returns to one at each completed layer. The beginning of the two curves is nevertheless alike:

$$(1-2\Theta)^2=1-4\Theta+4\Theta^2,\qquad e^{-4\Theta}=1-4\Theta+8\Theta^2-\cdots.$$

The initial slope cannot tell the two modes apart, since the first atoms land on the bare surface in both. The difference begins at order $\Theta^2$, when atoms start to land on islands.

A second limit connects the result with ordinary roughness damping. Near a Bragg peak write $\varphi=2\pi l+\delta$ with integer $l$ and small $\delta$. Then $2(1-\cos\varphi)\approx\delta^2$ and $I\approx e^{-\delta^2\Theta}$. This is the damping for Gaussian heights of variance $\Theta d^2$, with $\delta/d$ as the distance in $Q$ from the peak. At anti-Bragg the same Gaussian formula, with $\delta=\pi$, would give $e^{-\pi^2\Theta}$, a decay about 2.5 times too fast in the exponent. Whole-layer heights alone do not explain the gap: Gaussian weights placed on all integers, negative ones included, give $I\approx4e^{-\pi^2\Theta}$ at whole $\Theta$, with the same exponent. Cut off at $h\ge0$ they decay far more slowly, to $1.4\times10^{-3}$ at 1 ML and $7\times10^{-4}$ at 2 ML. The cause is the Poisson shape. Every cumulant of $h$ equals $\Theta$, so $\ln A=\Theta\sum_{k\ge1}(i\varphi)^k/k!$; the Gaussian formula keeps only $k\le2$, and at $\varphi=\pi$ the higher terms are not small.

As an example, consider homoepitaxial GaN(0001) grown from metal-organic vapour at low temperature. Rough lattice parameters are $c=0.52$ nm and $a_0=0.32$ nm. The growth unit is a Ga–N bilayer of height $d=c/2=0.26$ nm, and one ML means one such bilayer. The anti-Bragg condition requires

$$Q=\frac{\pi}{d}=\frac{\pi}{0.26\ \text{nm}}=12.08\ \text{nm}^{-1}.$$

For 24 keV X-rays the wavelength is $\lambda=0.0517$ nm, and $Q=(4\pi/\lambda)\sin\theta$ gives a grazing angle $\theta=2.85^\circ$. At a growth rate of 0.05 nm/s one monolayer takes $\tau=0.26/0.05=5.2$ s. With $\Theta=t/\tau$ the intensity is $e^{-4t/\tau}$, which falls to $1/e$ in $\tau/4=1.3$ s and to one half in $\tau\ln2/4=0.90$ s, after only 0.17 ML.

In the column model, after 1 ML the exposed fractions of levels 0 to 4 are 0.368, 0.368, 0.184, 0.061 and 0.015. More than a third of the original surface is still bare, and the rms roughness is one bilayer, 0.26 nm. The first two levels cancel in the alternating sum, and the higher ones leave $A=e^{-2}=0.135$, hence $I=0.0183$. The two growth modes compare as follows.

| Dose (ML) | Time (s) | $I$, no interlayer transport | $I$, layer by layer |
|---|---|---|---|
| 0.25 | 1.3 | 0.368 | 0.25 |
| 0.5 | 2.6 | 0.135 | 0 |
| 1 | 5.2 | 0.0183 | 1 |
| 2 | 10.4 | 0.00034 | 1 |

At a quarter of a monolayer the surface that is becoming rougher gives the stronger signal, in line with the larger coefficient of $\Theta^2$ found above. At 1 ML the two modes differ by a factor of about 55. These values assume that a unit can rest on top of a single column. In wurtzite each Ga of a new bilayer rests, through N, on three sites of the bilayer below, so a unit that lands over an island edge must overhang or drop. In a lattice simulation where such units drop to the next fully supported site, with no thermal crossing of edges, the fractions of levels 0 to 2 at 1 ML are 0.18, 0.64 and 0.18, and the intensity passes through zero and recovers by about 0.09 of its initial value. With up to 200 hops within the level it still recovers by about 0.035. The column model can stand for GaN only if islands are so wide that few units land at an edge.

The claim that motion within a level leaves the decay unchanged was tested on a chain of 100,000 sites. Each atom could make up to 20 hops on its own level, stopping beside a higher site, and could not descend. After 1 ML the amplitude was 0.1352, against $e^{-2}=0.1353$. The fraction of neighbouring sites with unlike heights was 0.486, whereas independent Poisson columns would give 0.691. The heights had become correlated, yet the specular amplitude was the same within the sampling error.

The average over the surface hides a limit set by the finite coherent area. Let this area contain $N$ columns, let $M$ atoms fall on it independently without lateral motion, and let $S=N^{-1}\sum_i(-1)^{h_i}$. In $S^2$ the $N$ terms with equal indices are each one, and the $N(N-1)$ others have equal means:

$$\langle S^2\rangle=\frac1N+\left(1-\frac1N\right)\langle(-1)^{h_1+h_2}\rangle.$$

Each atom hits column 1 or 2 with probability $2/N$ and then reverses the sign of the product. Its mean factor is $(1-2/N)-2/N=1-4/N$, and so

$$\langle I\rangle=\frac1N+\left(1-\frac1N\right)\left(1-\frac4N\right)^M.$$

For $M=N\Theta$ and large $N$ the last factor tends to $e^{-4\Theta}$. What remains beside it is a diffuse floor of about $1/N$. A simulation with 50 atoms on 50 columns gave a mean of 0.0352, as the formula does; this is nearly twice $e^{-4}$, because so small an area has a high floor.

For GaN choose a coherent area of $10^5$ nm², for instance 1000 nm by 100 nm. The area per site is $\sqrt3a_0^2/2$, so $N=1.1\times10^6$ and the floor is $9\times10^{-7}$. It equals the specular term when $e^{-4\Theta}=1/N$, at $\Theta=(\ln N)/4=3.5$ ML. Beyond this dose the scattering from the rough surface would level off. A real measurement also has a higher, static background from the bulk. At this energy and angle the beam probes about $n\approx8000$ bilayers, and their thermal motion adds roughly $nQ^2k_BT/(KN)$, where $K\approx140$ N/m is the stiffness between bilayers per site, estimated from the elastic constant $C_{33}\approx400$ GPa. At 800 K this is about $100/N\approx10^{-4}$. Compton scattering from the same depth, estimated from free atoms and shifted by only about 6 eV, adds about as much again. The sum of about $200/N$ is reached near 2.2 ML, and it must be subtracted before the floor $1/N$ can be seen. In general the variance of $S$ is $N^{-1}$ times the sum, over all lateral separations, of the covariance of the signs $(-1)^h$. Diffusion within a level does not change this sum. Each atom still lands on level $n$ with probability equal to the area fraction of that level, so the numbers of sites on each level, and with them $S$, are distributed as in random deposition. A positive covariance between nearest neighbours is offset by negative values further out. For a coherent area much wider than the diffusion length the floor stays near $1/N$, and only the diffuse scattering away from the specular direction is redistributed.

A different substrate changes the result more deeply. Suppose its layers scatter with amplitude $r$ relative to a film layer, while all spacings, including the one at the interface, remain $d$. At $\varphi=\pi$ the substrate contributes $r/2$. The film contributes $\sum_{j=1}^{h}(-1)^j=[(-1)^h-1]/2$. Adding the two, averaging with $\langle(-1)^h\rangle=e^{-2\Theta}$ and dividing by the initial $r/2$ gives

$$A=\frac{r-1+e^{-2\Theta}}{r}.$$

For $r=1$ the earlier result returns. For $0<r<1$ the amplitude passes through zero at $\Theta=-\tfrac12\ln(1-r)$, and the intensity then rises towards $[(1-r)/r]^2$. With $r=0.8$ the zero lies at 0.80 ML and the late intensity is $(0.2/0.8)^2=0.0625$. This dip and recovery occur with Poisson heights and no interlayer transport, so one minimum in heteroepitaxy is no proof of layer-by-layer growth. For $r>1$ the intensity falls steadily to a nonzero value. The law $e^{-4\Theta}$ therefore belongs to homoepitaxy, or to a film that scatters like its substrate, and the match must be close. With $r=0.98$ the intensity at 1 ML is 24 % below $e^{-4}$, and with $r=1.02$ it is 27 % above. In the GaN example an interface spacing that is off by $\Delta=1$ pm leaves a late intensity $(Q\Delta)^2\approx1.5\times10^{-4}$, far above the floor $1/N$.

On a real surface the assumption that no atom descends may fail. A simple model shows how the decay responds. Let an atom that lands on level $n$ try, with probability $a$, one site chosen at random from the whole surface. If that site has height $n-1$, the atom stays there; otherwise it remains on its landing site. On a large surface a descent from level $n$ then has probability $a\,p_np_{n-1}$ per atom.

An atom that stays changes its site's sign from $(-1)^n$ to $(-1)^{n+1}$, a change of $-2(-1)^n$. An atom that descends raises a site from $n-1$ to $n$, a change of $(-1)^n-(-1)^{n-1}=+2(-1)^n$. Each descent thus adds $4(-1)^n$ to what would have happened without it:

$$\frac{dA}{d\Theta}=-2A+4a\sum_{n=1}^{\infty}(-1)^np_np_{n-1}.$$

To first order in $a$ the Poisson values may be used in the sum. With $m=n-1$,

$$\sum_{n=1}^{\infty}(-1)^n\frac{e^{-2\Theta}\Theta^{2n-1}}{n!(n-1)!}
=-e^{-2\Theta}\sum_{m=0}^{\infty}\frac{(-1)^m\Theta^{2m+1}}{m!(m+1)!}
=-e^{-2\Theta}J_1(2\Theta),$$

where the last series is that of the Bessel function $J_1$. Put $A=e^{-2\Theta}B$. The term $-2A$ cancels and $dB/d\Theta=-4aJ_1(2\Theta)$ is left. Because $J_0'(x)=-J_1(x)$, the integral of $J_1(2s)$ from 0 to $\Theta$ is $[1-J_0(2\Theta)]/2$, and

$$A\approx e^{-2\Theta}\{1-2a[1-J_0(2\Theta)]\}.$$

A little descent makes the signal fall faster at first. An early descent goes from level 1 to the bare surface and turns a site's sign from $+1$ to $-1$, whereas an atom that stayed would have turned a sign from $-1$ back to $+1$. In this model it need not produce an oscillation. Differentiating the first-order expression gives

$$\frac{dA}{d\Theta}\approx-2e^{-2\Theta}\{1-2a[1-J_0(2\Theta)-J_1(2\Theta)]\}.$$

Both Bessel functions lie between $-1$ and 1, so the square bracket here is at most 3 and the slope is negative for $a<1/6$. The bracket in $A$ itself is at most 2, so $A$ is then positive too. Within first order, descents below this level leave the decay monotonic. This rests on the rule that an attempt succeeds only with probability $p_{n-1}$; at $a=0.1$ about 5 % of the atoms that land above the bare surface descend during the first monolayer. If instead every such atom descends with a fixed probability $b$, the extra term is $4b(A-p_0)$, and first order gives $A\approx e^{-2\Theta}[1+4b(1+\Theta-e^{\Theta})]$, which passes through zero and so produces a weak, late rebound; for $b=0.01$ the zero comes near 3.4 ML and the rebound is only about $10^{-7}$, below the floor of the GaN example. A smooth decay over a limited range of dose is evidence of weak interlayer transport, not proof of its absence, and the bound it sets depends on the descent rule.

For $a=0.1$ and 1 ML the formula gives $I=0.0131$. Integration of the full rate equations gives 0.0130, which is 29 % below the value without descents, and no rebound between 0 and 3 ML. For $a=1$ the amplitude does change sign in this range, and the intensity recovers by 0.0098 of its initial value. That is still far from layer-by-layer growth, because one random attempt often fails to find a site one level lower. The first-order formula no longer serves here: it keeps $Ae^{2\Theta}$ above $-3$, while the integration reaches $-9.1$.

How high must the barrier at an island edge be to keep descents rare? Suppose an atom visits edges ten times before it is captured, and let $q$ be its chance of crossing at each visit. A total descent probability of 0.1 requires $1-(1-q)^{10}=0.1$, or $q=0.0105$. If crossing and stepping back have equal attempt rates and differ in barrier by $E$, then $q/(1-q)=e^{-E/k_BT}$. At 800 K, where $k_BT=0.0689$ eV,

$$E=k_BT\ln\frac{1-q}{q}=0.31\ \text{eV}.$$

This is a requirement under the stated assumptions, not a computed property of GaN. Ten visits presuppose very slow diffusion. A lone atom on an island of 100 sites waits about 0.05 s for the next arrival; with an attempt rate of $10^{13}$ s⁻¹ and about a third of the sites at the edge, ten visits need a diffusion barrier near 1.6 eV, while a diffusion barrier of 1.0 eV gives about $10^5$ visits and $E\approx0.9$ eV on the same island. Faster diffusion also makes islands larger; on 600 sites the same estimate gives about $7\times10^3$ visits and $E\approx0.8$ eV. These barriers are good to about 0.1 eV: a random walk with six hop directions on hexagonal islands of 91, 91 and 631 sites gives 0.27, 0.87 and 0.67 eV for the three cases. Nor is the total of 0.1 the same quantity as $a=0.1$: in the model an attempt succeeds only with probability $p_{n-1}$, so a true descent probability of 0.1 means more descents. With $b=0.1$ in the fixed-probability rule the intensity at 1 ML is about half of $e^{-4}$, the amplitude changes sign near 1.6 ML, and the intensity then recovers by about $3\times10^{-4}$ of its initial value, well above the floor $1/N$ but less than twice the bulk background estimated above.

Three further effects, an error in $Q$, refraction and multiple scattering, are small for these numbers. If $Q$ is set 2 % too high, the decay exponent per monolayer is 3.996 instead of 4, since the error enters quadratically. Refraction shifts the phase between bilayers by 0.0025 rad. One bilayer reflects an amplitude of at most about $1.3\times10^{-3}$, estimated by letting all its electrons scatter in phase, so multiple scattering is weak at this angle. It would not be weak near the critical angle or at a strong Bragg peak, and the kinematic result cannot be carried over to electron diffraction at grazing incidence, where multiple scattering is strong.

Set beside practice, 800 K is far below the roughly 1300 K used for high-quality GaN layers from metal-organic sources, and 0.05 nm/s is a slow rate. The low temperature is chosen because the model needs atoms that seldom cross island edges; whether real GaN(0001) meets this condition at 800 K is not shown here. Real wafers also have steps from miscut, and real growth at low temperature can create defects, neither of which is included. Steps matter even without descents, because an atom can attach to the ascending step of its own level. On a stepped chain with up to 300 hops per atom the intensity at 1 ML is 0.29 for terraces of 10 sites, while for terraces of 160 sites, about 50 nm, it stays near $e^{-4}$. Among descent, the error in $Q$, refraction and multiple scattering, descent is the one that moves the early decay most: by tens of per cent at 1 ML for $a=0.1$, against about 0.4 % for the error in $Q$. An exponent somewhat above 4 per monolayer, fitted over the first monolayer, would be compatible with such leakage, provided the dose is known independently and the film scatters like the substrate to better than about 1 %, since $r=0.98$ alone gives about 4.3 in a fit of $\ln I$; for $a=0.1$ a straight-line fit of $\ln I$ gives about 4.4 and a direct fit of $I$ about 4.1. A fit of $\ln I$ from 2 to 3.5 ML gives about 3.8 for the specular term alone, and about 3.3 once the floor $1/N$ is included. The numerical output below lists the values for this example.

## Table of computed values

```
GaN c, a: 0.52, 0.32 nm; bilayer d: 0.26 nm
temperature: 800 K; kT: 0.0689 eV
growth rate: 0.05 nm/s; time per ML: 5.20 s
X-ray energy: 24 keV; wavelength: 0.05166 nm
anti-Bragg Q: 12.083 1/nm; grazing angle: 2.847 deg
1/e intensity time: 1.30 s
half-intensity dose: 0.1733 ML; time: 0.901 s
exposed areas at 1 ML, levels 0 to 4 (fractions):
  0.3679 0.3679 0.1839 0.0613 0.0153
rms roughness at 1 ML: 0.260 nm; at 3 ML: 0.450 nm
dose (ML), time (s), I random, I layer-by-layer (relative):
  0.25   1.30 3.6788e-01 0.2500
  0.50   2.60 1.3534e-01 0.0000
  1.00   5.20 1.8316e-02 1.0000
  1.50   7.80 2.4788e-03 0.0000
  2.00  10.40 3.3546e-04 1.0000
  3.00  15.60 6.1442e-06 1.0000
simulation, 50 columns, 50 atoms: mean I 0.03522
  finite-area formula: 0.03516
simulation with in-layer diffusion, 1 ML: A 0.1352
  exp(-2): 0.1353; number of sites: 100000
  unlike neighbours: 0.4856; uncorrelated: 0.6915
descents: a, I at 1 ML, largest rebound of I in 0-3 ML:
  0.0 0.01832 0.00e+00
    least A*exp(2*Theta) in 0-3 ML: 1.0000
  0.1 0.01300 0.00e+00
    least A*exp(2*Theta) in 0-3 ML: 0.7460
  1.0 0.00966 9.78e-03
    least A*exp(2*Theta) in 0-3 ML: -9.0772
first-order I at 1 ML for a=0.1: 0.01307
change of I at 1 ML for a=0.1: -29.0 %
edge barrier for total descent 0.1 in 10 visits: 0.314 eV
coherent area: 100000 nm2; columns: 1.128e+06
diffuse floor 1/N: 8.87e-07; equals specular at 3.48 ML
decay exponent per ML with Q 2 % high: 3.9961
critical Q: 0.483 1/nm; refraction phase: 0.00251 rad
single-bilayer amplitude reflectivity (upper): 1.26e-03
substrate r=0.8: I zero at 0.805 ML; late I: 0.0625
```
